# The First Stop Band of a Quarter-Wave Acoustic Stack: a program that tests the result

```python
# RESULT UNDER TEST
# A periodic stack of two elastic layers with equal transit times has a first
# stop band for normal-incidence longitudinal waves of fractional width
#     (width)/(centre) = (4/pi) * arcsin(R),   R = |Z1 - Z2| / (Z1 + Z2),
# where Z = density * sound speed is the acoustic impedance of a layer.
# Other symbols: omega = angular frequency; transit = thickness / speed;
# Phi, delta = sum and difference of the phases omega * transit of the layers;
# Bloch phase = wave number times period; T = transmitted energy fraction.
# The reference side is a mass-spring chain (diagonalised) for the bands and a
# recursive sum of interface reflections for finite stacks.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq


def chain_frequencies(thickness, density, speed, bloch_phase):
    """Frequencies of a periodic cell cut into slices (mass + springs)."""
    mass = density * thickness
    compliance = thickness / (density * speed**2)
    spring = 2.0 / (compliance + np.roll(compliance, -1))
    n = len(mass)
    matrix = np.zeros((n, n), dtype=complex)
    for i in range(n):
        j = (i + 1) % n
        matrix[i, i] += (spring[i] + spring[i - 1]) / mass[i]
        hop = -spring[i] / np.sqrt(mass[i] * mass[j])
        if j == 0:
            hop = hop * np.exp(1j * bloch_phase)
        matrix[i, j] += hop
        matrix[j, i] += np.conj(hop)
    return np.sqrt(np.clip(np.linalg.eigvalsh(matrix), 0.0, None))


def model_frequencies(ratio, n1, n2, bloch_phase):
    """Cell with Z1/Z2 = ratio, total transit pi (first Bragg frequency 1)."""
    speed = np.r_[np.full(n1, 1.0), np.full(n2, 1.3)]
    impedance = np.r_[np.full(n1, ratio), np.full(n2, 1.0)]
    thickness = speed * np.pi / (n1 + n2)
    return chain_frequencies(thickness, impedance / speed, speed, bloch_phase)


def contrast(z1, z2):
    return abs(z1 - z2) / (z1 + z2)


def fractional_width(z1, z2):
    return 4 / np.pi * np.arcsin(contrast(z1, z2))


def half_trace(ratio, phase1, phase2):
    s = (ratio + 1 / ratio) / 2
    return (np.cos(phase1) * np.cos(phase2)
            - s * np.sin(phase1) * np.sin(phase2))


def transmission(omega, transits, layer_z, outer_z):
    """Energy transmission by recursive summation of interface reflections."""
    z = [outer_z] + list(layer_z) + [outer_z]
    r = (z[-2] - z[-1]) / (z[-2] + z[-1])
    for j in reversed(range(len(layer_z))):
        interface = (z[j] - z[j + 1]) / (z[j] + z[j + 1])
        returned = r * np.exp(2j * omega * transits[j])
        r = (interface + returned) / (1 + interface * returned)
    return 1 - np.abs(r)**2


# ---- Width law against diagonalisation, weak to strong contrast
print("Dimensionless test: Z1/Z2, R, width (chain), arcsine law, 4R/pi")
for ratio in (1.15, 2.0, 8.0):
    edges = model_frequencies(ratio, 200, 200, np.pi)[:2]
    law = fractional_width(ratio, 1.0)
    assert abs(edges[1] - edges[0] - law) < 5e-5
    assert abs(edges.mean() - 1) < 5e-5
    R = contrast(ratio, 1.0)
    print(f"  {ratio:5.2f} {R:8.5f} {edges[1]-edges[0]:9.5f}"
          f" {law:9.5f} {4*R/np.pi:9.5f}")

# ---- Odd gaps share one width, even gaps close
odd = model_frequencies(2.0, 200, 200, np.pi)
even = model_frequencies(2.0, 200, 200, 0.0)
assert abs((odd[3] - odd[2]) - fractional_width(2.0, 1.0)) < 3e-4
assert abs(even[2] - even[1]) < 1e-6
print(f"Z1/Z2=2: third gap width / first Bragg freq. = {odd[3]-odd[2]:.4f}")

# ---- Unequal transit times: dispersion and factorised edge conditions
n1, n2, ratio = 260, 140, 2.0
skew = (n1 - n2) / (n1 + n2)
R = contrast(ratio, 1.0)
for w in model_frequencies(ratio, n1, n2, 1.0)[:3]:
    value = half_trace(ratio, w * np.pi * n1 / 400, w * np.pi * n2 / 400)
    assert abs(value - np.cos(1.0)) < 3e-4
first = [brentq(lambda w: np.cos(np.pi * w / 2)
                - sign * R * np.cos(skew * np.pi * w / 2), lo, hi)
         for sign, lo, hi in ((1, 0, 1), (-1, 1, 2))]
second = [brentq(lambda w: np.sin(np.pi * w / 2)
                 - sign * R * np.sin(skew * np.pi * w / 2), 1, 3)
          for sign in (1, -1)]
chain_first = model_frequencies(ratio, n1, n2, np.pi)[:2]
chain_second = model_frequencies(ratio, n1, n2, 0.0)[1:3]
assert np.allclose(chain_first, first, atol=1e-4)
assert np.allclose(chain_second, sorted(second), atol=2e-4)
quarter_edges = model_frequencies(ratio, 200, 200, np.pi)[:2]
assert quarter_edges[0] < chain_first[0] < chain_first[1] < quarter_edges[1]
print(f"Z1/Z2=2, transit split {n1/400:.2f}:{n2/400:.2f}:"
      f" first gap {np.ptp(chain_first):.4f},"
      f" second gap {np.ptp(chain_second):.4f}")

# ---- Worked example: GaAs/AlAs mirror, rough typical material values
rho1, v1 = 5300.0, 4700.0      # GaAs: kg/m^3, m/s
rho2, v2 = 3800.0, 5700.0      # AlAs: kg/m^3, m/s
monolayer = 0.283e-9           # m, both materials
Z1, Z2 = rho1 * v1, rho2 * v2
d1 = 14 * monolayer
d2 = d1 * v2 / v1
transit = d1 / v1
omega0 = np.pi / (2 * transit)
meV = const.hbar / const.e * 1e3        # rad/s to meV
THz = 1 / (2 * np.pi * 1e12)            # rad/s to THz
R = contrast(Z1, Z2)
width = fractional_width(Z1, Z2)
low, high = omega0 * (1 - width / 2), omega0 * (1 + width / 2)
print("GaAs/AlAs example (rough typical inputs)")
print(f"density GaAs, AlAs = {rho1/1e3:.1f}, {rho2/1e3:.1f} g/cm3")
print(f"sound speed GaAs, AlAs = {v1/1e3:.1f}, {v2/1e3:.1f} km/s")
print(f"impedance GaAs, AlAs = {Z1/1e6:.2f}, {Z2/1e6:.2f} 10^6 kg/(m2 s)")
print(f"monolayer = {monolayer*1e9:.3f} nm")
print(f"thickness GaAs, AlAs, period = {d1*1e9:.3f}, {d2*1e9:.3f},"
      f" {(d1+d2)*1e9:.3f} nm")
print(f"AlAs thickness in monolayers = {d2/monolayer:.2f}")
print(f"R = {R:.5f}, arcsin R = {np.arcsin(R):.5f} rad")
print(f"fractional width = {width:.5f}")
print(f"centre = {omega0*meV:.4f} meV = {omega0*THz:.4f} THz")
print(f"edges = {low*meV:.4f}, {high*meV:.4f} meV")
print(f"gap width = {(high-low)*meV:.4f} meV = {(high-low)*THz:.4f} THz")

# ---- Finite stack: depth at the centre and decay away from the centre
periods = 20


def ideal_stack(omega, n):
    return transmission(omega, [transit] * (2 * n), [Z2, Z1] * n, Z1)


T_mid = ideal_stack(omega0, periods)
assert abs(T_mid * np.cosh(periods * np.log(Z1 / Z2))**2 - 1) < 1e-8
off_centre = omega0 * (1 + width / 4)
decay = np.arccosh(-half_trace(Z1 / Z2, off_centre * transit,
                               off_centre * transit))
slope = np.log(ideal_stack(off_centre, 40) / ideal_stack(off_centre, 60)) / 40
assert abs(slope / decay - 1) < 2e-3
print(f"amplitude decay per period at centre = {np.log(Z1/Z2):.4f}")
print(f"amplitude decay per period halfway to edge = {decay:.4f}")
print(f"{periods} periods: length = {periods*(d1+d2)*1e9:.1f} nm,"
      f" T at centre = {T_mid:.5f}")

# ---- Neglected: lattice discreteness and whole-monolayer thicknesses
n_gaas, n_alas = 14, 17
atomic_edges = chain_frequencies(
    np.full(n_gaas + n_alas, monolayer),
    np.r_[np.full(n_gaas, rho1), np.full(n_alas, rho2)],
    np.r_[np.full(n_gaas, v1), np.full(n_alas, v2)], np.pi)[:2]
shift = atomic_edges.mean() / omega0 - 1
assert abs(shift) < 5e-3
print("Effects left out of the model")
print(f"{n_gaas}+{n_alas} monolayer chain: centre shift = {100*shift:.3f} %,"
      f" gap = {np.ptp(atomic_edges)*meV:.4f} meV")

# ---- Neglected: random thickness errors of one monolayer
rng = np.random.default_rng(7)
samples = 400
errors = rng.choice([-1, 0, 1], p=[0.25, 0.5, 0.25],
                    size=(2 * periods, samples, 1))
nominal = np.tile([n_alas, n_gaas], periods)[:, None, None]
speeds = np.tile([v2, v1], periods)[:, None, None]
rough_transits = (nominal + errors) * monolayer / speeds
rough_mid = transmission(omega0, rough_transits, [Z2, Z1] * periods, Z1)
assert rough_mid.min() >= T_mid - 1e-12
band = np.linspace(low, high, 41)
rough_band = transmission(band, rough_transits, [Z2, Z1] * periods, Z1)
ideal_band = ideal_stack(band, periods)
p10, p90 = np.percentile(rough_mid, [10, 90])
print(f"thickness errors of -1, 0, +1 monolayer, odds 1:2:1, {samples} stacks")
print(f"  T at centre: geometric mean = {np.exp(np.log(rough_mid).mean()):.5f},"
      f" 10-90 % range = {p10:.5f} to {p90:.5f}")
print(f"  T, geometric mean over coarse gap grid with edges: ideal = "
      f"{np.exp(np.log(ideal_band).mean()):.4f}, with errors = "
      f"{np.exp(np.log(rough_band).mean()):.4f}")

# ---- Neglected: uncertainty of the rough material values
w_minus, w_plus = (fractional_width(rho1 * v1 * f, Z2) for f in (0.99, 1.01))
print(f"GaAs speed -1 %, +1 % (transits kept equal): fractional width ="
      f" {w_minus:.4f}, {w_plus:.4f}")

# ---- Neglected: phonon decay at 300 K, short assumed energy lifetime
lifetime = 100e-12
print(f"assumed lifetime at 300 K = {lifetime*1e12:.0f} ps:"
      f" linewidth = {meV/lifetime:.4f} meV,"
      f" path in GaAs = {v1*lifetime*1e9:.0f} nm")

# ---- Neglected: oblique incidence (isotropic scalar wave, no mode conversion)


def centre_ratio(angle):
    cos2 = np.sqrt(1 - (np.sin(angle) * v2 / v1)**2)
    return 2 / (np.cos(angle) + cos2)


angle = brentq(lambda a: centre_ratio(a) - 1 - width / 2, 0.0, 0.9)
print(f"isotropic scalar wave: angle in GaAs shifting centre by half the gap ="
      f" {np.degrees(angle):.1f} deg,"
      f" cone = {100*(1-np.cos(angle)):.1f} % of hemisphere")

# ---- Heat: share of one normal-incidence channel that lies in the gap
top = 2 * v1 / monolayer       # highest frequency of the GaAs monolayer chain
print(f"top of GaAs monolayer chain = {top*meV:.1f} meV")
for temperature in (4.0, 300.0):
    scale = const.hbar / (const.k * temperature)

    def weight(x):
        return (x / 2 / np.sinh(x / 2))**2

    in_gap = quad(weight, low * scale, high * scale)[0]
    total = quad(weight, 1e-9, top * scale, limit=200)[0]
    assert 0 < in_gap < total
    print(f"one-channel heat conductance share in first gap at {temperature:.0f} K ="
          f" {100*in_gap/total:.2f} %")

print("checks complete")
```

Running it gives:

```
Dimensionless test: Z1/Z2, R, width (chain), arcsine law, 4R/pi
   1.15  0.06977   0.08890   0.08890   0.08883
   2.00  0.33333   0.43269   0.43269   0.42441
   8.00  0.77778   1.13460   1.13461   0.99030
Z1/Z2=2: third gap width / first Bragg freq. = 0.4327
Z1/Z2=2, transit split 0.65:0.35: first gap 0.3832, second gap 0.3478
GaAs/AlAs example (rough typical inputs)
density GaAs, AlAs = 5.3, 3.8 g/cm3
sound speed GaAs, AlAs = 4.7, 5.7 km/s
impedance GaAs, AlAs = 24.91, 21.66 10^6 kg/(m2 s)
monolayer = 0.283 nm
thickness GaAs, AlAs, period = 3.962, 4.805, 8.767 nm
AlAs thickness in monolayers = 16.98
R = 0.06979, arcsin R = 0.06984 rad
fractional width = 0.08893
centre = 1.2265 meV = 0.2966 THz
edges = 1.1720, 1.2810 meV
gap width = 0.1091 meV = 0.0264 THz
amplitude decay per period at centre = 0.1398
amplitude decay per period halfway to edge = 0.1211
20 periods: length = 175.3 nm, T at centre = 0.01480
Effects left out of the model
14+17 monolayer chain: centre shift = -0.105 %, gap = 0.1093 meV
thickness errors of -1, 0, +1 monolayer, odds 1:2:1, 400 stacks
  T at centre: geometric mean = 0.01760, 10-90 % range = 0.01599 to 0.01990
  T, geometric mean over coarse gap grid with edges: ideal = 0.0292, with errors = 0.0359
GaAs speed -1 %, +1 % (transits kept equal): fractional width = 0.0825, 0.0952
assumed lifetime at 300 K = 100 ps: linewidth = 0.0066 meV, path in GaAs = 470 nm
isotropic scalar wave: angle in GaAs shifting centre by half the gap = 15.0 deg, cone = 3.4 % of hemisphere
top of GaAs monolayer chain = 21.9 meV
one-channel heat conductance share in first gap at 4 K = 3.68 %
one-channel heat conductance share in first gap at 300 K = 0.51 %
checks complete
```
